# Why discrete local-field corrections stay near the surfaces of a film: test program

```python
# RESULT UNDER TEST
# A square lattice (side a) of equal normal point dipoles p has, at height z > 0,
#   E_z = p/(2 eps0 a^2) * sum_{G != 0} G exp(-G z) cos(G.rho),
# so its field decays as exp(-2 pi z/a), except at bridge sites, where the
# first shell cancels. In a film of polarizable planes a surface disturbance
# decays as r^n, with r fixed by the lattice and the polarizability.
# Symbols: G reciprocal vectors, rho lateral position, d plane spacing,
# P polarization, D displacement, alpha polarizability, T plane-to-plane field.
# Reduced units: length a, field p/(4 pi eps0 a^3), potential p/(4 pi eps0 a^2).
import numpy as np
import mpmath as mp
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.constants import epsilon_0

pi = np.pi
orders = np.arange(-20, 21)
m_index, n_index = np.meshgrid(orders, orders, indexing="ij")
keep = (m_index != 0) | (n_index != 0)
m_index, n_index = m_index[keep], n_index[keep]
G = 2 * pi * np.hypot(m_index, n_index)


def sheet_field(x, y, z):
    """Normal field from the reciprocal-space formula."""
    phase = 2 * pi * (m_index * x + n_index * y)
    return float(np.sum(2 * pi * G * np.exp(-G * z) * np.cos(phase)))


# Real-space sums: smooth flat-topped window plus a continuum far region.
window_radius = 60.0
sites = np.arange(-100, 101)
site_x, site_y = np.meshgrid(sites, sites, indexing="ij")


def window(s):
    return np.exp(-(s / window_radius) ** 8)


def far_part(kernel):
    def integrand(s):
        return -np.expm1(-(s / window_radius) ** 8) * kernel(s) * 2 * pi * s
    near = quad(integrand, 0, 120, epsabs=1e-13, epsrel=1e-11, limit=300)[0]
    far = quad(lambda s: kernel(s) * 2 * pi * s, 120, np.inf,
               epsabs=1e-13, epsrel=1e-11, limit=300)[0]
    return near + far


def normal_kernel(s, z):
    return (2 * z * z - s * s) / (s * s + z * z) ** 2.5


def direct_field(x, y, z):
    s = np.hypot(x - site_x, y - site_y)
    return (np.sum(window(s) * normal_kernel(s, z))
            + far_part(lambda t: normal_kernel(t, z)))


# Normal field at top, hollow, bridge and general points.
for x, y, z in [(0, 0, 0.5), (0, 0, 1), (0, 0, 3), (0.5, 0.5, 1),
                (0.5, 0, 1), (0.2, 0.1, 1.5)]:
    direct = direct_field(x, y, z)
    assert abs(direct - sheet_field(x, y, z)) < 1e-4 * abs(direct) + 1e-10

# Lateral field and potential, including the constant potential of the sheet.
x, z = 0.25, 0.8
s = np.hypot(x - site_x, site_y)
lateral_direct = np.sum(window(s) * 3 * z * (x - site_x) / (s**2 + z**2)**2.5)
lateral_formula = np.sum(4 * pi**2 * m_index * np.exp(-G * z)
                         * np.sin(2 * pi * m_index * x))
assert abs(lateral_direct / lateral_formula - 1) < 1e-5
s0 = np.hypot(site_x, site_y)
for z in (0.7, 2.0):
    potential_direct = (np.sum(window(s0) * z / (s0**2 + z**2)**1.5)
                        + far_part(lambda t: z / (t * t + z * z)**1.5))
    potential_formula = 2 * pi * (1 + np.sum(np.exp(-G * z)))
    assert abs(potential_direct / potential_formula - 1) < 1e-7

# Asymptotic decay rates from real-space sums at top and bridge sites.
top_rate = np.log(direct_field(0, 0, 2) / direct_field(0, 0, 2.5)) / 0.5
bridge_rate = np.log(direct_field(0.5, 0, 1.5) / direct_field(0.5, 0, 2)) / 0.5
assert abs(top_rate / (2 * pi) - 1) < 0.01
assert abs(bridge_rate / (2 * pi * np.sqrt(2)) - 1) < 0.02

# In-plane sum and Lorentz field for two stackings and for oxygen sites.
nonzero = s0 > 0
in_plane = -(np.sum(window(s0[nonzero]) / s0[nonzero]**3)
             + far_part(lambda t: t**-3.0))
beta = mp.mpf(4)**-1.5 * (mp.zeta(1.5, 0.25) - mp.zeta(1.5, 0.75))
assert abs(in_plane + float(4 * mp.zeta(1.5) * beta)) < 1e-7
simple_cubic = in_plane + 2 * sum(sheet_field(0, 0, k) for k in range(1, 8))
assert abs(simple_cubic + 8 * pi / 3) < 1e-6
d = 1 / np.sqrt(2)
T_bulk = -8 * pi / (3 * d)


def plane_field(k, distance):
    shift = 0.5 * (k % 2)
    return sheet_field(shift, shift, distance)


fcc_sum = in_plane + 2 * sum(plane_field(k, k * d) for k in range(1, 10))
assert abs(fcc_sum - T_bulk) < 1e-6
oxygen_sum = 2 * sum(sheet_field(0.5, 0, (k + 0.5) * d) for k in range(10))
assert abs(oxygen_sum - T_bulk) < 1e-6

# Missing half-space with fixed dipoles, by real-space sums.
direct_planes = [direct_field(0.5 * (k % 2), 0.5 * (k % 2), k * d)
                 for k in range(1, 7)]
missing_direct = np.array([sum(direct_planes[n:]) for n in range(4)])
missing = np.array([sum(plane_field(k, k * d) for k in range(n + 1, 12))
                    for n in range(4)])
assert np.allclose(missing[:3], missing_direct[:3], rtol=1e-4, atol=1e-9)
fixed_ratio = -np.exp(-2 * pi * d)
assert abs(missing_direct[3] / missing_direct[2] / fixed_ratio - 1) < 0.01

# Example inputs: rough values for a ZrO2 capacitor film.
cell_nm, permittivity, field_MV = 0.51, 40.0, 1.0
a_nm = cell_nm / np.sqrt(2)
d_nm = d * a_nm
planes = int(round(5.0 / d_nm))
P = epsilon_0 * (permittivity - 1) * field_MV * 1e8
P_field = P / epsilon_0 / 1e8
unit_MV = P_field * d / (4 * pi)
dipole = P * a_nm**2 * d_nm * 1e-27
alpha = 3 * d / (4 * pi) * (permittivity - 1) / (permittivity + 2)


def film_excess(gap=None):
    """Fractional dipole excess at fixed D; gap is plane-to-image-plane."""
    T = np.zeros((planes, planes))
    for i in range(planes):
        for j in range(planes):
            k = abs(i - j)
            T[i, j] = in_plane if k == 0 else plane_field(k, k * d)
            if gap is not None:
                T[i, j] += plane_field(k, (i + j) * d + 2 * gap)
                T[i, j] += plane_field(k, (2*planes - 2 - i - j)*d + 2*gap)
    drive = np.full(planes, 1 / alpha - T_bulk)
    return np.linalg.solve(np.eye(planes) / alpha - T, drive) - 1


def dispersion(r):
    u = (-1.0) ** (m_index + n_index) * np.exp(-G * d)
    series = u * r / (1 - u * r) + (u / r) / (1 - u / r)
    return 1 / alpha - in_plane - np.sum(2 * pi * G * series)


response_ratio = brentq(dispersion, -0.9, -0.02)
gaps_nm = [0.20, d_nm / 2]
free = film_excess()
with_images = [film_excess(g / a_nm) for g in gaps_nm]
for excess in [free] + with_images:
    assert abs(excess[5] / excess[4] / response_ratio - 1) < 1e-3
    assert abs(excess[planes // 2]) < 1e-7
assert abs(response_ratio) > abs(fixed_ratio)


def voltage_change(excess):
    return -P_field * 0.1 * d_nm * np.sum(excess)


# Limits of the exponential law: edge, modulation and disorder.
height = 1.0 / a_nm
radius = 20.0 / a_nm
edge_direct = np.sum(normal_kernel(s0[s0 <= radius], height))
edge_formula = 2 * pi * radius**2 / (radius**2 + height**2)**1.5
assert abs(edge_direct / edge_formula - 1) < 0.01
crossing = brentq(lambda t: sheet_field(0, 0, t)
                  - 2 * pi * radius**2 / (radius**2 + t*t)**1.5, 0.4, 3)
q, z = 2 * pi / 8, 2.0
modulated_direct = np.sum(window(s0) * np.cos(q * site_x)
                          * normal_kernel(s0, z))
shifted = np.hypot(2 * pi * m_index + q, 2 * pi * n_index)
modulated_formula = 2 * pi * (q * np.exp(-q * z)
                              + np.sum(shifted * np.exp(-shifted * z)))
assert abs(modulated_direct / modulated_formula - 1) < 1e-4
for z in (2.0, 4.0):
    random_direct = np.sqrt(np.sum(normal_kernel(s0, z)**2))
    assert abs(random_direct / (np.sqrt(3 * pi) / 2 / z**2) - 1) < 0.01
q_grain = 2 * pi * a_nm / 10.0
grain_field = 0.1 * 2 * pi * q_grain * np.exp(-q_grain * height)
random_field = 0.1 * np.sqrt(3 * pi) / 2 / height**2

print("INPUTS (rough ZrO2 film values)")
print(f"cubic cell edge = {cell_nm:.2f} nm; permittivity = {permittivity:.0f}")
print(f"square side a = {a_nm:.4f} nm; plane spacing d = {d_nm:.4f} nm")
print(f"planes = {planes}; film thickness = {planes*d_nm:.2f} nm")
print(f"macroscopic field E = {field_MV:.2f} MV/cm")
print(f"film voltage without surface change = {field_MV*.1*planes*d_nm:.3f} V")
print(f"polarization P = {P*100:.3f} uC/cm2; P/eps0 = {P_field:.2f} MV/cm")
print(f"dipole per Zr site = {dipole:.3e} C m")
print(f"D/eps0 = {field_MV + P_field:.2f} MV/cm")
print(f"bulk local field = {field_MV+P_field+T_bulk*unit_MV:.2f} MV/cm")
print(f"reduced field unit p/(4 pi eps0 a^3) = {unit_MV:.4f} MV/cm")
print("LATTICE SUMS (reduced units)")
print(f"in-plane sum = {in_plane:.6f}")
print(f"simple-cubic sum = {simple_cubic:.6f}; -8 pi/3 = {-8*pi/3:.6f}")
print(f"ZrO2 Zr-site sum = {fcc_sum:.6f}; O-site sum = {oxygen_sum:.6f}")
print(f"decay rate times a: top = {top_rate:.4f}, bridge = {bridge_rate:.4f}")
print("ONE SHEET: height; top, hollow, bridge field; leading/full at top")
for z in (0.5, 1.0, 2.0, 3.0):
    top, hollow, bridge = [sheet_field(u, v, z) * unit_MV
                           for u, v in ((0, 0), (.5, .5), (.5, 0))]
    lead = 16 * pi**2 * np.exp(-2 * pi * z) * unit_MV
    print(f"{z*a_nm:.3f} nm; {top:.3e}, {hollow:.3e}, {bridge:.3e} MV/cm; "
          f"{lead/top:.4f}")
print("FILM SURFACE: plane; fixed-dipole field change; responding excess")
for n in range(4):
    print(f"{n+1}; {-missing[n]*unit_MV:+.3e} MV/cm; {100*free[n]:+.3e} %")
print(f"ratio per plane: fixed = {fixed_ratio:.5f}, "
      f"responding = {response_ratio:.5f}")
print(f"decay length: fixed = {a_nm/(2*pi):.4f} nm, "
      f"responding = {-d_nm/np.log(abs(response_ratio)):.4f} nm")
print(f"voltage change at fixed D, no images = {voltage_change(free):+.3f} V")
print("NEGLECTED EFFECTS")
for gap, excess in zip(gaps_nm, with_images):
    print(f"image plane at {gap:.4f} nm: first-plane excess = "
          f"{100*excess[0]:.2f} %, dipole part of voltage change = "
          f"{voltage_change(excess):+.3f} V")
    print(f"  its ratio per plane = {excess[5]/excess[4]:.5f}")
    print(f"  field of own image sheet = "
          f"{sheet_field(0, 0, 2*gap/a_nm)*unit_MV:.3f} MV/cm")
print(f"one Zr sheet at nearest O site = "
      f"{sheet_field(.5, 0, d/2)*unit_MV:.2f} MV/cm")
print("normal fields of one sheet at height 1 nm:")
print(f"  ideal lattice, top = {sheet_field(0,0,height)*unit_MV:.3e} MV/cm")
print(f"  edge of 20 nm radius disc = {edge_formula*unit_MV:.3e} MV/cm")
print(f"  10% modulation, period 10 nm = {grain_field*unit_MV:.3e} MV/cm")
print(f"  10% random dipoles, rms = {random_field*unit_MV:.3e} MV/cm")
print(f"edge field equals lattice field at height {crossing*a_nm:.3f} nm")
breakdown_MV = 4.0
print(f"E / rough breakdown field of {breakdown_MV:.0f} MV/cm = "
      f"{field_MV/breakdown_MV:.2f}")
print("verified")
```

Running it gives:

```
INPUTS (rough ZrO2 film values)
cubic cell edge = 0.51 nm; permittivity = 40
square side a = 0.3606 nm; plane spacing d = 0.2550 nm
planes = 20; film thickness = 5.10 nm
macroscopic field E = 1.00 MV/cm
film voltage without surface change = 0.510 V
polarization P = 3.453 uC/cm2; P/eps0 = 39.00 MV/cm
dipole per Zr site = 1.145e-30 C m
D/eps0 = 40.00 MV/cm
bulk local field = 14.00 MV/cm
reduced field unit p/(4 pi eps0 a^3) = 2.1945 MV/cm
LATTICE SUMS (reduced units)
in-plane sum = -9.033622
simple-cubic sum = -8.377580; -8 pi/3 = -8.377580
ZrO2 Zr-site sum = -11.847688; O-site sum = -11.847688
decay rate times a: top = 6.2944, bridge = 8.8762
ONE SHEET: height; top, hollow, bridge field; leading/full at top
0.180 nm; 2.379e+01, -9.165e+00, -4.436e+00 MV/cm; 0.6296
0.361 nm; 7.186e-01, -5.781e-01, -6.537e-02 MV/cm; 0.9005
0.721 nm; 1.218e-03, -1.199e-03, -9.371e-06 MV/cm; 0.9923
1.082 nm; 2.258e-06, -2.256e-06, -1.298e-09 MV/cm; 0.9994
FILM SURFACE: plane; fixed-dipole field change; responding excess
1; +3.088e+00 MV/cm; +9.223e+00 %
2; -4.911e-02 MV/cm; -1.011e+00 %
3; +5.541e-04 MV/cm; +1.100e-01 %
4; -6.561e-06 MV/cm; -1.198e-02 %
ratio per plane: fixed = -0.01176, responding = -0.10889
decay length: fixed = 0.0574 nm, responding = 0.1150 nm
voltage change at fixed D, no images = -0.165 V
NEGLECTED EFFECTS
image plane at 0.2000 nm: first-plane excess = 10.37 %, dipole part of voltage change = -0.186 V
  its ratio per plane = -0.10889
  field of own image sheet = 0.352 MV/cm
image plane at 0.1275 nm: first-plane excess = 28.99 %, dipole part of voltage change = -0.522 V
  its ratio per plane = -0.10889
  field of own image sheet = 5.169 MV/cm
one Zr sheet at nearest O site = -12.96 MV/cm
normal fields of one sheet at height 1 nm:
  ideal lattice, top = 9.407e-06 MV/cm
  edge of 20 nm radius disc = 2.477e-01 MV/cm
  10% modulation, period 10 nm = 1.667e-01 MV/cm
  10% random dipoles, rms = 4.381e-02 MV/cm
edge field equals lattice field at height 0.419 nm
E / rough breakdown field of 4 MV/cm = 0.25
verified
```
